# Three- and four-electron integrals in the strong-orthogonality functional for geminals

## How projectors and mean-field operators connect electrons

Two properties of the functional organise its integrals before any of them is written. The two electrons of a pair are equivalent, so for a symmetric spatial function $u(1,2)=u(2,1)$ every operator acting on electron 1 has a mirror image acting on electron 2 with the same expectation value. The functional is also a sum of a part quadratic in $u$ and a part linear in $u$. The quadratic part therefore contains two geminals and, because the mean-field operator is linear in the Coulomb interaction, at most one factor $1/r$ that joins them to an additional electron. The linear part contains one geminal and one factor $1/r$.

These factors are the ones that tie electron coordinates together. Begin with one point, and add lines that each join two points: each new line brings in at most one new point. A connected set with $L$ lines thus has at most $L+1$ points. Two geminals and one Coulomb factor give at most four connected electrons; one geminal and one Coulomb factor give at most three. It remains to find which operator products reach these limits.

### The functional and its conventions

Hartree atomic units are used. The reference is a closed-shell determinant with real orthonormal occupied orbitals $\phi_k$, each holding two electrons. The projector on the occupied space and the mean-field operator are

$$P=\sum_k|k\rangle\langle k|,\qquad f=h+J-K,$$

where $h$ is the kinetic energy plus the nuclear attraction. Here $J$ is the Coulomb potential of both spins, and $K$ is the exchange operator for one spin. A subscript on an operator names the electron on which it acts.

For two electrons in the same orbital $\phi_i$, with energy $\varepsilon_i$, the strong-orthogonality functional is

$$\mathcal F[u]=\langle u|Q_2(f_1+f_2-2\varepsilon_i)Q_2|u\rangle
+2\langle u|Q_2r_{12}^{-1}|ii\rangle,$$

$$Q_2=(1-P_1)(1-P_2).$$

The notation $|kl\rangle$ means $\phi_k(1)\phi_l(2)$. The projector removes every component in which at least one electron is in an occupied orbital. The function that describes correlation is $\tau=Q_2u$, not $u$ itself.

The meaning of the functional follows from its variation. Put $H=Q_2(f_1+f_2-2\varepsilon_i)Q_2$ and $|q\rangle=Q_2r_{12}^{-1}|ii\rangle$. For real functions,

$$\delta\mathcal F=2\langle\delta\tau|H|\tau\rangle+2\langle\delta\tau|q\rangle,$$

so the stationary condition is $H|\tau\rangle=-|q\rangle$. Multiplication by $\langle\tau|$ gives $\langle\tau|H|\tau\rangle=-\langle\tau|q\rangle$, and hence

$$\mathcal F_{\min}=-\langle\tau|q\rangle+2\langle\tau|q\rangle=\langle\tau|r_{12}^{-1}|ii\rangle.$$

For exact Hartree–Fock orbitals this is the second-order energy of the pair. The stationary value is a minimum if $H$ is positive on the space selected by $Q_2$. That holds when the spectrum of $f$ outside the occupied space lies above $\varepsilon_i$, because both electrons then cost a positive energy.

### Operators written as integrations

An integration variable is denoted by its electron number, and $d3$ means integration over the position of electron 3. From the definition of the projector,

$$(P_1v)(1,2)=\sum_k\phi_k(1)\int\phi_k(3)v(3,2)\,d3.$$

The old coordinate 1 of $v$ has become the new coordinate 3. The exchange operator makes the same replacement, with a Coulomb factor between the old and new positions:

$$(K_1v)(1,2)=\sum_k\phi_k(1)\int\frac{\phi_k(3)v(3,2)}{r_{13}}\,d3.$$

The Coulomb operator leaves the arguments of $v$ in place, but its potential contains an integration over the charge density:

$$(J_1v)(1,2)=\left[\int\frac{\rho(3)}{r_{13}}\,d3\right]v(1,2),\qquad
\rho(3)=2\sum_k\phi_k(3)^2.$$

The factor 2 counts the two spins. Exchange has no such factor, because it acts between electrons of equal spin.

### What counts as an $n$-electron integral

Draw one point for each electron coordinate. Draw a line for each geminal and for each factor $1/r$ between two electrons. An orbital depends on one coordinate and adds no line; neither do the nuclear attraction and the kinetic energy.

If the points fall into disconnected pieces, each factor in the integrand belongs to one piece. The integral is then a product of integrals over the pieces, for each choice of the summed orbital labels. An $n$-electron integral here means one whose connected piece has $n$ points.

The converse needs a condition. A connected drawing shows that no factorisation follows from the operator structure alone, but a special geminal may still factorise. If $u$ is a product of two one-electron functions, its line can be removed and the count may fall. The results below hold for a general geminal. They count all integration coordinates, including those of the density in $J$. If the potential of that density were tabulated first, the remaining integral would have one coordinate fewer, but the tabulation would be an integration of its own.

### The bare mean-field operator

With no projector, $\langle u|h_1|v\rangle$ involves two electrons. The mean-field parts are

$$\langle u|J_1|v\rangle=\int\frac{u(1,2)\rho(3)v(1,2)}{r_{13}}\,d1\,d2\,d3,$$

$$\langle u|K_1|v\rangle=\sum_k\int
\frac{u(1,2)\phi_k(1)\phi_k(3)v(3,2)}{r_{13}}\,d1\,d2\,d3.$$

The first has lines 12 and 13. The second has lines 12, 13 and 32, which form a triangle. Both are three-electron integrals. Coulomb repulsion and exchange therefore require an extra electron even before orthogonality is imposed.

### Expansion of the projected operator

Since $P_2$ commutes with $f_1$, and $1-P_2$ is its own square,

$$Q_2f_1Q_2=(1-P_1)f_1(1-P_1)(1-P_2).$$

Multiplying out the factors for electron 1 gives

$$Q_2f_1Q_2=(f_1-P_1f_1-f_1P_1+P_1f_1P_1)(1-P_2).$$

No orbital equation has been used. The terms fall into three groups: those with a projector on the other electron, those with a projector on the same electron, and those with projectors on both.

**Projector on the other electron.** The one-electron part is

$$\langle u|P_2h_1|v\rangle=\sum_k\int u(1,2)\phi_k(2)\phi_k(3)\,h_1v(1,3)\,d1\,d2\,d3.$$

Its lines are 12 and 13, so it has three electrons. For the Coulomb part, the potential at electron 1 brings in electron 4:

$$\langle u|P_2J_1|v\rangle=\sum_k\int
\frac{u(1,2)\phi_k(2)\phi_k(3)\rho(4)v(1,3)}{r_{14}}
\,d1\,d2\,d3\,d4.$$

The lines 12, 13 and 14 meet at electron 1. For exchange, electron 1 is replaced by 4 in the ket while the projector replaces electron 2 by 3:

$$\langle u|P_2K_1|v\rangle=\sum_{kl}\int
\frac{u(1,2)\phi_k(2)\phi_k(3)\phi_l(1)\phi_l(4)v(4,3)}{r_{14}}
\,d1\,d2\,d3\,d4.$$

The lines 12, 14 and 43 form the chain 2–1–4–3. Both are four-electron integrals.

**Projector on the same electron.** The product $P_1h_1$ has lines 12 and 32, hence three electrons. In the mean-field products, the operator acts at the new coordinate 3:

$$\langle u|P_1J_1|v\rangle=\sum_k\int
\frac{u(1,2)\phi_k(1)\phi_k(3)\rho(4)v(3,2)}{r_{34}}
\,d1\,d2\,d3\,d4,$$

$$\langle u|P_1K_1|v\rangle=\sum_{kl}\int
\frac{u(1,2)\phi_k(1)\phi_k(3)\phi_l(3)\phi_l(4)v(4,2)}{r_{34}}
\,d1\,d2\,d3\,d4.$$

These drawings are the chains 1–2–3–4 and 1–2–4–3. Taken separately, they too are four-electron integrals.

**Projectors on both electrons.** Inserting both projectors separates the bra from the ket:

$$\langle u|P_1P_2|v\rangle=\sum_{kl}\langle u|kl\rangle\langle kl|v\rangle.$$

There are four coordinates, but they form two pieces of two electrons. Similarly,

$$\langle u|P_1P_2f_1|v\rangle=\sum_{kl}\langle u|kl\rangle\langle kl|f_1|v\rangle.$$

The Coulomb and exchange parts of this expression have five coordinates. They split into a two-electron overlap and a three-electron integral, so five electrons are never connected.

The term $P_1f_1P_1=\sum_{kl}|k\rangle f_{kl}\langle l|$, with $|k\rangle$ and $\langle l|$ acting on electron 1, contains the mean field in the numbers $f_{kl}=\langle k|f|l\rangle$. What remains is a three-electron overlap. With a further factor $P_2$ it becomes a product of two-electron overlaps.

### What the orbital equation removes

Suppose that the occupied orbitals satisfy $f|k\rangle=\varepsilon_k|k\rangle$ at every point in space. Then

$$f_1P_1=P_1f_1=P_1f_1P_1=E_1,\qquad
E=\sum_k\varepsilon_k|k\rangle\langle k|.$$

The bracket for electron 1 becomes $f_1-E_1-E_1+E_1=f_1-E_1$. Hence

$$Q_2f_1Q_2=(f_1-E_1)(1-P_2).$$

The four-electron integrals in $P_1J_1$ and $P_1K_1$ have not vanished individually. Their difference combines with $P_1h_1$ into $E_1$, whose matrix element is a three-electron overlap.

The same step cannot remove $P_2(J_1-K_1)$. The mean field acts on electron 1, whereas the occupied orbital supplied by the projector belongs to electron 2, so there is no $f|k\rangle$ to replace. By symmetry the same is true of $P_1(J_2-K_2)$. With exact orbitals these two products are the complete source of four-electron integrals.

The role of the mean field is visible in a simpler model. If the reference electrons did not repel one another, then $f=h$ and the quadratic part would contain only its two geminal lines. Strong orthogonality would then need three-electron integrals, but none with four. It is the mean field together with a projector that produces the fourth electron.

## Working equations and the beryllium 1s pair

The symbols carried over are these. The geminal $u(1,2)$ is symmetric, $P$ projects on the occupied orbitals $\phi_k$, and $Q_2=(1-P_1)(1-P_2)$. The mean-field operator is $f=h+J-K$, and $E=\sum_k\varepsilon_k|k\rangle\langle k|$. For exact orbitals $Q_2f_1Q_2=(f_1-E_1)(1-P_2)$; without the orbital equation the first factor is $f_1-P_1f_1-f_1P_1+P_1f_1P_1$. Below, $\langle X\rangle$ means $\langle u|X|u\rangle$ without division by the norm.

### Assembly by electron count

The mirror symmetry gives $\langle Q_2f_2Q_2\rangle=\langle Q_2f_1Q_2\rangle$ and $\langle P_2\rangle=\langle P_1\rangle$. The quadratic part for exact orbitals is therefore

$$A=2\langle(f_1-E_1)(1-P_2)\rangle
-2\varepsilon_i\left(\langle1\rangle-2\langle P_1\rangle+\langle P_1P_2\rangle\right).$$

Multiplying out and sorting by the largest connected piece gives

$$A_2=2\langle h_1\rangle-2\varepsilon_i\langle1\rangle,$$

$$A_3=2\langle J_1-K_1\rangle-2\langle E_1\rangle
-2\langle P_2h_1\rangle+4\varepsilon_i\langle P_1\rangle,$$

$$A_4=-2\langle P_2(J_1-K_1)\rangle,$$

$$A_{\rm prod}=2\langle E_1P_2\rangle-2\varepsilon_i\langle P_1P_2\rangle.$$

The prefactor 2 in $A_4$ already includes the mirror image. The last line contains products of two-electron integrals.

In the linear part, the two single-projector terms are equal, so

$$\langle u|Q_2r_{12}^{-1}|ii\rangle=
\langle u|r_{12}^{-1}|ii\rangle
-2\langle u|P_1r_{12}^{-1}|ii\rangle
+\langle u|P_1P_2r_{12}^{-1}|ii\rangle.$$

The first term has two electrons. The second is

$$\langle u|P_1r_{12}^{-1}|ii\rangle=\sum_k\int
\frac{u(1,2)\phi_k(1)\phi_k(3)\phi_i(3)\phi_i(2)}{r_{32}}
\,d1\,d2\,d3,$$

with lines 12 and 32, hence three electrons. The third is $\sum_{kl}\langle u|kl\rangle\langle kl|r_{12}^{-1}|ii\rangle$, a sum of products. The linear part has no four-electron integral.

### Orbitals from a finite basis

Finite-basis orbitals do not in general satisfy the orbital equation at every point. A converged calculation makes the residual orthogonal to each basis function $\chi_a$:

$$\langle\chi_a|(f-\varepsilon_k)|k\rangle=0.$$

The occupied orbitals lie in the span of the basis, so $PfP=E$ still holds. Define $R=(1-P)fP$. Then $fP=E+R$ and $Pf=E+R^\dagger$, which gives

$$Q_2f_1Q_2=(f_1-E_1-R_1-R_1^\dagger)(1-P_2).$$

Use of the exact-orbital form drops $R$ and $R^\dagger$. Their matrix elements involve the part of the geminals that the orbital basis cannot represent, because the residual is orthogonal to everything it can represent.

Keeping them means keeping the products with $P_1f_1$. The electron counts then change to

$$A_3=2\langle J_1-K_1\rangle+2\langle E_1\rangle
-2\langle P_2h_1\rangle-4\langle P_1h_1\rangle+4\varepsilon_i\langle P_1\rangle,$$

$$A_4=-2\langle P_2(J_1-K_1)\rangle-4\langle P_1(J_1-K_1)\rangle,$$

$$A_{\rm prod}=4\langle P_1P_2f_1\rangle-2\langle E_1P_2\rangle
-2\varepsilon_i\langle P_1P_2\rangle.$$

The factor 4 has two origins: $P_1f_1$ and its adjoint have equal real expectation values, and electrons 1 and 2 are equivalent. $A_2$ is unchanged.

The difference matters for more than accuracy. The general form depends on $u$ through $Q_2u$ alone. Take $u=\tau+\lambda w$, where $Q_2\tau=\tau$ and $w=(|kv\rangle+|vk\rangle)/\sqrt2$, with $v$ orthogonal to all occupied orbitals. Then $Q_2w=0$, and the general functional does not depend on $\lambda$. The exact-orbital form differs from it by $+2\langle(R_1+R_1^\dagger)(1-P_2)\rangle$. In this expression the $\tau\tau$ and $ww$ parts vanish, while the two cross terms add to

$$2\sqrt2\,\lambda\,\langle\tau|(R\phi_k)(1)\,v(2)\rangle.$$

If this overlap is not zero, the functional is linear in $\lambda$ and has no lower bound. A minimisation with approximate orbitals over functions flexible enough to contain $w$ is therefore safe only in the general form, despite its additional four-electron integrals. A small geminal set need not contain $w$. For the six geminals of the beryllium example below, the exact-orbital form still has a minimum, $2\times10^{-6}$ hartree below the general one.

### Closed forms for concentric Gaussians

For an atom with s orbitals, take primitive orbitals $e^{-\alpha r^2}$ and geminals

$$u_m=N_m\exp[-a(r_1^2+r_2^2)-g r_{12}^2],\qquad\langle u_m|u_m\rangle=1.$$

All exponentials in an $n$-electron integrand combine into $\exp(-\sum_{ij}A_{ij}\mathbf r_i\cdot\mathbf r_j)$. An orbital with exponent $\alpha$ on electron $i$ adds $\alpha$ to $A_{ii}$. A geminal on electrons $i,j$ adds $a+g$ to both diagonal elements and $-g$ to $A_{ij}$ and $A_{ji}$. Diagonalising the matrix $A$ gives a product of Gaussian integrals:

$$I_0=\left(\frac{\pi^n}{\det A}\right)^{3/2}.$$

For a Coulomb factor use

$$\frac1{r_{ij}}=\frac2{\sqrt\pi}\int_0^\infty e^{-t^2r_{ij}^2}\,dt.$$

Let the column $d$ have $+1$ at $i$, $-1$ at $j$ and zeros elsewhere. The new exponential changes $A$ to $A+t^2dd^T$, whose determinant is $(1+t^2s)\det A$ with $s=d^TA^{-1}d$. Since $\int_0^\infty(1+st^2)^{-3/2}dt=s^{-1/2}$,

$$I(1/r_{ij})=\frac{2I_0}{\sqrt{\pi s}}.$$

The same formula gives $1/r_i$ for nuclear attraction, with $s=(A^{-1})_{ii}$.

For the kinetic energy, let $B$ be the exponent matrix of the ket geminal alone, and let $b_i$ be its $i$th row written as a column. Differentiating twice gives

$$-\tfrac12\nabla_i^2e^{-\mathbf r^TB\mathbf r}
=\left(3B_{ii}-2\Big|\sum_jB_{ij}\mathbf r_j\Big|^2\right)e^{-\mathbf r^TB\mathbf r}.$$

The Gaussian average of the squared vector is $\tfrac32b_i^TA^{-1}b_i$, so the integral is $3I_0(B_{ii}-b_i^TA^{-1}b_i)$.

As an example, consider $P_2J_1$. Let the bra and ket have parameters $(a,g)$ and $(a',g')$, the projector primitives $\alpha$ on electron 2 and $\beta$ on electron 3, and the density primitives $\gamma,\delta$ on electron 4. The nonzero elements are

$$A_{11}=a+g+a'+g',\quad A_{22}=a+g+\alpha,$$

$$A_{33}=a'+g'+\beta,\quad A_{44}=\gamma+\delta,$$

$$A_{12}=A_{21}=-g,\quad A_{13}=A_{31}=-g'.$$

Eliminating electrons 2 and 3 gives

$$s=\left(A_{11}-\frac{g^2}{A_{22}}-\frac{g'^2}{A_{33}}\right)^{-1}
+\frac1{\gamma+\delta}.$$

Electron 4 is uncoupled in $A$; the Coulomb factor joins it to electron 1. With $n_b$ primitives, direct summation needs $n_b^4$ such integrals per pair of geminals. The three-electron terms $J_1$ and $K_1$ need $n_b^2$.

### Beryllium, pair $1s^2$

The orbitals use eight s Gaussians with exponents $0.06\times3.3^n$ bohr$^{-2}$, $n=0,\ldots,7$. The Hartree–Fock energy is $-14.5628$ hartree, and $\varepsilon_{1s}=-4.72934$ hartree. This basis is not converged: 24 s Gaussians with exponents $0.025\times2^n$ bohr$^{-2}$ give $-14.5730$ and $-4.73267$ hartree, lower by $0.010$ and $0.003$ hartree. Both $1s$ and $2s$ enter $P$. Six geminals combine $a=1.5,4,11$ with $g=0.8,5$ bohr$^{-2}$.

For $u=\sum_mc_mu_m$ the functional is $c^T\mathbf A c+2\mathbf b^Tc$, where $\mathbf A$ and $\mathbf b$ are its quadratic and linear matrix elements. Its minimum is at $c=-\mathbf A^{-1}\mathbf b$, with energy $\mathbf b^Tc$. The general form is used in the minimisation. At the minimum, in hartree,

$$\langle P_2J_1\rangle=0.047366,\qquad\langle P_2K_1\rangle=0.019647.$$

The four-electron part that remains with the orbital equation is thus

$$A_4=-2(0.047366-0.019647)=-0.05544.$$

In the general form the same-electron products add

$$-4(0.047357-0.019777)=-0.11032,$$

and $A_4$ becomes $-0.16576$ hartree. The complete sums are, in hartree:

| Part | Orbital equation used | General |
|---|---:|---:|
| $A_2$ | $-0.02539$ | $-0.02539$ |
| $A_3$ | $0.11688$ | $0.22722$ |
| $A_4$ | $-0.05544$ | $-0.16576$ |
| $A_{\rm prod}$ | $0.00018$ | $0.00017$ |
| Sum | $0.03624$ | $0.03624$ |

The division by electron count depends on the algebraic form, while the sums nearly agree. At these fixed coefficients they differ by $1.8\times10^{-6}$ hartree. Omitting $A_4$ from the exact-orbital form at these fixed coefficients would raise the quadratic part to $0.09168$ hartree, and minimising again without it changes the pair energy from $-0.0362$ to $-0.0326$ hartree, so it is not a small correction here. Its size depends on the geminals: if $u=Q_2u$, then $P_2u=0$ and $A_4=0$.

The linear part, including its factor 2, is

$$-0.49546+0.84284-0.41987=-0.07249\ \text{hartree},$$

from two-electron, three-electron and product terms. The pair energy is

$$0.03624-0.07249=-0.03624\ \text{hartree}=-0.986\ \text{eV},$$

where the sum uses unrounded values. This is the minimum for these six geminals and these orbitals. The 24-function orbitals change it by less than $10^{-5}$ hartree, but the geminal set is not converged. Sixteen geminals, $a=1.5,4,11,30$ with $g=0.2,0.8,5,25$ bohr$^{-2}$, lower it to $-0.0395$ hartree ($-1.08$ eV), and the exact-orbital $A_4$ becomes $-0.052$ hartree.

The linear terms cancel strongly. The sum of their magnitudes is 24 times the magnitude of their total, so a relative error in each term can grow by up to that factor in the total. The norms show how much of $u$ is projected out: $\langle1\rangle=0.009916$, but $\langle Q_2\rangle=0.001285$. Only 13% of the squared norm survives.

The difference of $1.8\times10^{-6}$ hartree at this minimum belongs to a function with squared norm $0.009916$; divided by that norm it is $1.8\times10^{-4}$ hartree. Between normalised geminals, the largest difference between the two forms of $\mathbf A$ is $6.2\times10^{-3}$ hartree, about 30 times larger. With five orbital functions, exponents $0.06\times5^n$ bohr$^{-2}$, it is $0.141$ hartree. In this comparison the eight-function basis gives the smaller difference.

The numerical check also evaluates the general functional on a radial grid, with $Q_2$ applied directly to the partial waves of each geminal. It agrees with the many-electron integrals for the full quadratic matrix, the linear vector and the pair energy.

## Computed results

```
Be, orbital exponents (bohr^-2): [6.000000e-02 1.980000e-01 6.534000e-01 2.156200e+00 7.115500e+00
 2.348120e+01 7.748810e+01 2.557107e+02]
poor basis exponents (bohr^-2): [ 0.06  0.3   1.5   7.5  37.5 ]
HF energy, 8 functions: -14.562812 hartree
HF energy, 5 functions: -14.395327 hartree
eps(1s), eps(2s): -4.729341 -0.309123 hartree
geminal a=1.5 g=0.8 bohr^-2, coefficient -0.051311
geminal a=1.5 g=5.0 bohr^-2, coefficient -0.003573
geminal a=4.0 g=0.8 bohr^-2, coefficient -0.023384
geminal a=4.0 g=5.0 bohr^-2, coefficient -0.020632
geminal a=11.0 g=0.8 bohr^-2, coefficient 0.012738
geminal a=11.0 g=5.0 bohr^-2, coefficient -0.030621
Term <u|X|u> at the minimum; connected pieces; value (a.u.)
  1      [2] 0.00991616
  h1     [2] -0.05959114
  J1     [3] 0.05429829
  K1     [3] 0.02038252
  P1     [3] 0.00853970
  E1     [3] -0.04024792
  P2 h1  [3] -0.06505236
  P2 J1  [4] 0.04736581
  P2 K1  [4] 0.01964723
  P1 h1  [3] -0.06783227
  P1 J1  [4] 0.04735740
  P1 K1  [4] 0.01977656
  P1 P2  [2, 2] 0.00844822
  P1 P2 J1 [3, 2] (pieces only)
  P1 P2 K1 [3, 2] (pieces only)
Quadratic part by electron count, no orbital equation used (hartree)
  2: -0.02538842
  3: 0.22722080
  4: -0.16576050
  products: 0.00017128
  sum: 0.03624315
Quadratic part by electron count, orbital equation used (hartree)
  2: -0.02538842
  3: 0.11688341
  4: -0.05543715
  products: 0.00018349
  sum: 0.03624132
Linear part 2<u|Q2/r12|1s1s> by electron count (hartree)
  2: -0.49545784
  3: 0.84284390
  products: -0.41987237
  sum: -0.07248631
<u|Q2|u> = 0.00128498 (no unit)
pair energy, analytic: -0.0362432 hartree
pair energy, grid:     -0.0362432 hartree
pair energy: -0.98623 eV
largest matrix difference, analytic-grid: 8.7e-11 hartree
largest orbital-equation error, 8 functions: 6.192e-03 hartree
largest orbital-equation error, 5 functions: 1.414e-01 hartree
```
